# When a Stoner-Wohlfarth macrospin loses its metastable state: verification in Python

```python
# Result under test: a uniaxial macrospin in a static field has a metastable state
# if and only if  hl**(2/3) + ht**(2/3) < 1   (hl, ht > 0, zero temperature).
# hl, ht : field magnitudes along / across the easy axis, divided by Bk = 2K/Ms
# theta  : angle of the moment from the easy direction favoured by hl
# energy : E/(K V) = sin(theta)^2 - 2 hl cos(theta) - 2 ht sin(theta)
# psi    : angle of the field from the favoured easy direction
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import j0, j1, jnp_zeros

pi = np.pi


def energy(theta, hl, ht, kappa=0.0):
    s = np.sin(theta)
    return s**2 + kappa * s**4 - 2 * hl * np.cos(theta) - 2 * ht * s


def slope(theta, hl, ht):
    return (np.sin(2 * theta) + 2 * hl * np.sin(theta)
            - 2 * ht * np.cos(theta))


CIRCLE = np.linspace(0, 2 * pi, 7200, endpoint=False) + 1.234e-4


def count_minima(hl, ht, kappa=0.0):
    """Count minima on the circle directly from energy values."""
    e = energy(CIRCLE, hl, ht, kappa)
    return int(np.sum((e < np.roll(e, 1)) & (e <= np.roll(e, -1))))


def counted_threshold(psi, kappa=0.0):
    """Field amplitude at which the number of minima drops from 2 to 1."""
    low, high = 0.05, 1.5
    assert count_minima(low * np.cos(psi), low * np.sin(psi), kappa) == 2
    assert count_minima(high * np.cos(psi), high * np.sin(psi), kappa) == 1
    for _ in range(40):
        mid = 0.5 * (low + high)
        if count_minima(mid * np.cos(psi), mid * np.sin(psi), kappa) == 2:
            low = mid
        else:
            high = mid
    return 0.5 * (low + high)


def astroid_threshold(psi):
    return (np.cos(psi)**(2 / 3) + np.sin(psi)**(2 / 3))**(-1.5)


def saddle_and_minimum(hl, ht):
    """Barrier top and metastable minimum, both in the second quadrant."""
    grid = np.linspace(pi / 2, pi, 4001)
    values = slope(grid, hl, ht)
    cells = np.where(values[:-1] * values[1:] < 0)[0]
    assert len(cells) == 2
    return [brentq(slope, grid[i], grid[i + 1], args=(hl, ht), xtol=1e-14)
            for i in cells]


def barrier(h, psi):
    hl, ht = h * np.cos(psi), h * np.sin(psi)
    top, bottom = saddle_and_minimum(hl, ht)
    return energy(top, hl, ht) - energy(bottom, hl, ht)


# --- symbolic tests: slope factorization, edge of stability, cusps ---
t, x, a, b = sp.symbols("t x a b", real=True)
e_sym = sp.sin(t)**2 - 2 * a * sp.cos(t) - 2 * b * sp.sin(t)
G_sym = b / sp.sin(t) - a / sp.cos(t)
factored = 2 * sp.sin(t) * sp.cos(t) * (1 - G_sym)
edge = sp.solve([sp.diff(e_sym, t), sp.diff(e_sym, t, 2)], [a, b], dict=True)[0]
third = sp.diff(e_sym, t, 3).subs(edge)
for angle in (1.7, 2.1, 2.6, 3.0):
    gap = (sp.diff(e_sym, t) - factored).subs({t: angle, a: 0.3, b: 0.4})
    assert abs(float(gap)) < 1e-12
    assert abs(float(edge[a].subs(t, angle)) + np.cos(angle)**3) < 1e-10
    assert abs(float(edge[b].subs(t, angle)) - np.sin(angle)**3) < 1e-10
    assert abs(float(third.subs(t, angle)) + 3 * np.sin(2 * angle)) < 1e-10


def cusp_coefficients(centre, hl, ht):
    local = e_sym.subs({a: hl, b: ht}).subs(t, centre + x)
    poly = sp.expand(sp.series(local, x, 0, 5).removeO())
    return [poly.coeff(x, n) for n in (1, 2, 3, 4)]


quarter = sp.Rational(1, 4)
cusp_axis = cusp_coefficients(sp.pi, 1, 0)
cusp_cross = cusp_coefficients(sp.pi / 2, 0, 1)
assert cusp_axis == [0, 0, 0, -quarter]
assert cusp_cross == [0, 0, 0, quarter]

# --- least value of G in the second quadrant, by direct search ---
fine = np.linspace(pi / 2, pi, 200001)[1:-1]
for hl, ht in ((0.2, 0.3), (0.7, 0.1), (0.6, 0.9)):
    least = np.min(ht / np.sin(fine) - hl / np.cos(fine))
    assert abs(least - (hl**(2 / 3) + ht**(2 / 3))**1.5) < 1e-7

# --- threshold in many directions, by counting minima ---
degrees = [5, 15, 30, 45, 60, 75, 85]
counted = {d: counted_threshold(np.radians(d)) for d in degrees}
for d in degrees:
    # tolerance set by the angular grid, which misses wells narrower than a cell
    assert abs(counted[d] - astroid_threshold(np.radians(d))) < 2e-5
assert min(counted, key=counted.get) == 45

# --- whole sphere: steepest descent from random starts, random fields ---
rng = np.random.default_rng(7)
fields = rng.uniform(0.05, 1.2, size=(300, 2))
sums = np.sum(fields**(2 / 3), axis=1)
keep = np.abs(sums - 1) > 0.05      # descent is slow right at the edge
fields, sums = fields[keep][:100], sums[keep][:100]
m = rng.normal(size=(len(fields), 60, 3))
m /= np.linalg.norm(m, axis=2, keepdims=True)
for _ in range(1500):
    force = np.zeros_like(m)
    force[:, :, 0] = fields[:, 1][:, None]
    force[:, :, 2] = fields[:, 0][:, None] + m[:, :, 2]
    m = m + 0.3 * (force - np.sum(m * force, axis=2, keepdims=True) * m)
    m /= np.linalg.norm(m, axis=2, keepdims=True)
found_metastable = np.any(m[:, :, 2] < 0, axis=1)
assert np.array_equal(found_metastable, sums < 1)
assert 5 < np.sum(sums < 1) < len(sums) - 5

# --- curvature out of the plane at minimum, saddle and maximum ---
hl, ht = 0.25, 0.2
top, bottom = saddle_and_minimum(hl, ht)
summit = brentq(slope, pi, 1.5 * pi, args=(hl, ht))
for angle in (top, bottom, summit):
    def tilted(d):
        mz, mx = np.cos(angle) * np.cos(d), np.sin(angle) * np.cos(d)
        return 1 - mz**2 - 2 * hl * mz - 2 * ht * mx
    step = 1e-3
    curvature = (tilted(step) - 2 * tilted(0) + tilted(-step)) / step**2
    assert abs(curvature - 2 * ht / np.sin(angle)) < 1e-4

# --- barrier laws ---
psi = np.radians(30)
h_sw = astroid_threshold(psi)
theta_c = pi - np.arctan(np.tan(psi)**(1 / 3))
coefficient = 4 / 3 * np.sqrt(2 / 3) * abs(np.sin(2 * theta_c))
for eps, tolerance in ((1e-3, 0.01), (1e-2, 0.05)):   # next order is ~ eps
    ratio = barrier(h_sw * (1 - eps), psi) / (coefficient * eps**1.5)
    assert abs(ratio - 1) < tolerance
for h in (0.2, 0.5, 0.8):
    aligned = np.max(energy(fine, h, 0)) - energy(pi, h, 0)
    assert abs(aligned - (1 - h)**2) < 1e-8

# --- example: perpendicular CoFeB/MgO free layer, rough typical values ---
diameter, thickness = 30e-9, 1.5e-9
Ms, Bk, stiffness, damping = 1.0e6, 0.4, 15e-12, 0.01
attempt_time = 1e-9
K = Ms * Bk / 2
volume = pi * diameter**2 / 4 * thickness
KV = K * volume
mT = 1e3 * Bk
dest = brentq(slope, 0, pi / 2, args=(h_sw * np.cos(psi), h_sw * np.sin(psi)))
along = 0.150 / Bk
across = (1 - along**(2 / 3))**1.5
assert count_minima(along, across * 0.999) == 2
assert count_minima(along, across * 1.001) == 1


# --- damped precession; time in units of 1/(gamma Bk) ---
def final_mz(h, start, duration=800.0):
    hx, hz = h * np.sin(psi), h * np.cos(psi)
    pre = 1 / (1 + damping**2)

    def rate(_, v):
        p, q, r = v.tolist()
        bz = hz + r
        cx, cy, cz = q * bz, r * hx - p * bz, -q * hx      # m x b
        return [-pre * (cx + damping * (q * cz - r * cy)),
                -pre * (cy + damping * (r * cx - p * cz)),
                -pre * (cz + damping * (p * cy - q * cx))]

    run = solve_ivp(rate, (0, duration), start, method="DOP853",
                    rtol=1e-8, atol=1e-10, t_eval=[duration])
    assert run.success
    return run.y[2, -1]


near = saddle_and_minimum(0.98 * h_sw * np.cos(psi), 0.98 * h_sw * np.sin(psi))[1]
prepared = [np.sin(near), 0.0, np.cos(near)]
assert final_mz(0.99 * h_sw, prepared) < 0      # small step inside: stays
assert final_mz(1.02 * h_sw, prepared) > 0      # small step outside: leaves


def energy_excess(h):
    hl_, ht_ = h * np.cos(psi), h * np.sin(psi)
    return energy(pi, hl_, ht_) - energy(saddle_and_minimum(hl_, ht_)[0], hl_, ht_)


h_bound = brentq(energy_excess, 0.1 * h_sw, 0.999 * h_sw)
scan = h_sw * np.array([0.78, 0.82, 0.86, 0.88, 0.90, 0.92, 0.94, 0.96, 0.98, 0.99])
switched = np.array([final_mz(h, [0.0, 0.0, -1.0]) > 0 for h in scan])
assert np.any(scan < h_bound) and not np.any(switched[scan < h_bound])
assert np.any(switched)                          # sudden field beats the astroid


# --- thermal activation ---
def thermal_field(temperature, dwell):
    need = np.log(dwell / attempt_time) * const.k * temperature / KV
    return brentq(lambda h: barrier(h, psi) - need, 0.01, 0.999 * h_sw)


# --- non-uniformity of the disc ---
radius = diameter / 2
mode_field = 2 * stiffness * (jnp_zeros(1, 1)[0] / radius)**2 / Ms
wall_barrier = 4 * np.sqrt(stiffness * K) * diameter * thickness
half = thickness / 2 / radius
around = (np.arange(4000) + 0.5) * 2 * pi / 4000


def demag(rho):
    """Mid-plane demagnetizing factor at radius rho (in disc radii)."""
    rim = -rho * np.cos(around) + np.sqrt(1 - (rho * np.sin(around))**2)
    return np.mean(1 - half / np.sqrt(half**2 + rim**2))


k = np.linspace(0, 600, 600001)
integrand = j1(k) * j0(0.5 * k) * np.exp(-k * half)
bessel = np.sum((integrand[1:] + integrand[:-1]) / 2) * (k[1] - k[0])
assert abs(bessel - demag(0.5)) < 1e-5
equal_area = np.sqrt((np.arange(1000) + 0.5) / 1000)
factors = np.array([demag(r) for r in equal_area])
dipolar = const.mu_0 * Ms * 1e3
shift = counted_threshold(psi, 0.05) / counted[30] - 1

# --- printed numbers ---
print(f"disc diameter {diameter*1e9:.0f} nm, thickness {thickness*1e9:.1f} nm")
print(f"magnetization Ms {Ms/1e6:.1f} MA/m, anisotropy field Bk {mT:.0f} mT")
print(f"exchange stiffness {stiffness*1e12:.0f} pJ/m, damping {damping}")
print(f"anisotropy density K {K/1e3:.0f} kJ/m3, volume {volume*1e27:.0f} nm3")
print(f"zero-field barrier KV {KV/const.e:.3f} eV")
print(f"KV/kT at 300 K {KV/const.k/300:.1f}, at 358 K {KV/const.k/358:.1f}")
print("field angle (deg), threshold/Bk counted, from astroid, in mT:")
for d in degrees:
    f = astroid_threshold(np.radians(d))
    print(f"  {d:2d}  {counted[d]:.5f}  {f:.5f}  {f*mT:.1f}")
print(f"sphere test: {len(sums)} fields, {np.sum(sums < 1)} inside the astroid")
print("field at 30 deg, at threshold:")
pl, pt = h_sw * np.cos(psi), h_sw * np.sin(psi)
print(f"  reduced parts: along {pl:.4f}, across {pt:.4f}")
print(f"  two-thirds powers: {pl**(2/3):.4f} and {pt**(2/3):.4f}")
print(f"  in mT: along {pl*mT:.1f}, across {pt*mT:.1f}")
print(f"  moment jumps from {np.degrees(theta_c):.1f} to {np.degrees(dest):.1f} deg")
print(f"  barrier coefficient {coefficient:.4f} (units of KV)")
for eps in (0.01, 0.1):
    print(f"  barrier/KV at {eps:.0%} below threshold: "
          f"{barrier(h_sw*(1-eps), psi):.5f}, law {coefficient*eps**1.5:.5f}")
print(f"150 mT along: reduced {along:.3f}, two-thirds power {along**(2/3):.4f}")
print(f"  field across needed: reduced {across:.4f}, {across*mT:.1f} mT")
print("neglected effects, field at 30 deg:")
print(f"  attempt time {attempt_time*1e9:.0f} ns (rough)")
for T, dwell in ((300, 1e-6), (300, 1.0), (358, 1.0)):
    print(f"  thermal switching field, {T} K, {dwell:g} s: "
          f"{thermal_field(T, dwell)*mT:.1f} mT")
unit = 1 / (const.value("electron gyromag. ratio") * Bk)
print(f"  precession time unit 1/(gamma Bk) {unit*1e12:.1f} ps")
print(f"  sudden field: energy lower bound {h_bound*mT:.1f} mT")
print(f"  sudden field: lowest scanned that switches {scan[switched][0]*mT:.1f} mT")
print(f"  sudden field: {switched.sum()} of {np.sum(scan > h_bound)} "
      "scanned fields above the bound switch")
print(f"  exchange field of first non-uniform mode {mode_field*1e3:.0f} mT")
print(f"  zero-field wall barrier {wall_barrier/const.e:.3f} eV")
print(f"  demagnetizing factor: centre {demag(0):.3f}, rim {demag(1.0):.3f}")
print(f"  area-rms spread of dipolar field {factors.std()*dipolar:.0f} mT")
print(f"  fourth-order anisotropy of 5% shifts threshold by {100*shift:.2f} %")
print("every check passed")
```

Output:

```
disc diameter 30 nm, thickness 1.5 nm
magnetization Ms 1.0 MA/m, anisotropy field Bk 400 mT
exchange stiffness 15 pJ/m, damping 0.01
anisotropy density K 200 kJ/m3, volume 1060 nm3
zero-field barrier KV 1.324 eV
KV/kT at 300 K 51.2, at 358 K 42.9
field angle (deg), threshold/Bk counted, from astroid, in mT:
   5  0.76643  0.76643  306.6
  15  0.61466  0.61466  245.9
  30  0.52402  0.52402  209.6
  45  0.50000  0.50000  200.0
  60  0.52402  0.52402  209.6
  75  0.61466  0.61466  245.9
  85  0.76643  0.76643  306.6
sphere test: 100 fields, 14 inside the astroid
field at 30 deg, at threshold:
  reduced parts: along 0.4538, across 0.2620
  two-thirds powers: 0.5905 and 0.4095
  in mT: along 181.5, across 104.8
  moment jumps from 140.2 to 10.3 deg
  barrier coefficient 1.0707 (units of KV)
  barrier/KV at 1% below threshold: 0.00107, law 0.00107
  barrier/KV at 10% below threshold: 0.03363, law 0.03386
150 mT along: reduced 0.375, two-thirds power 0.5200
  field across needed: reduced 0.3325, 133.0 mT
neglected effects, field at 30 deg:
  attempt time 1 ns (rough)
  thermal switching field, 300 K, 1e-06 s: 156.3 mT
  thermal switching field, 300 K, 1 s: 97.3 mT
  thermal switching field, 358 K, 1 s: 82.9 mT
  precession time unit 1/(gamma Bk) 14.2 ps
  sudden field: energy lower bound 173.2 mT
  sudden field: lowest scanned that switches 180.3 mT
  sudden field: 8 of 8 scanned fields above the bound switch
  exchange field of first non-uniform mode 452 mT
  zero-field wall barrier 1.946 eV
  demagnetizing factor: centre 0.950, rim 0.460
  area-rms spread of dipolar field 133 mT
  fourth-order anisotropy of 5% shifts threshold by 4.25 %
every check passed
```
